\section*{Linear-parabolic oxide growth from oxidant diffusion and first-order interface reaction, part 2}

A flat oxide film of thickness $x(t)$, initially $x_0$, grows at its inner face as oxidant from a gas crosses it. Temperature and gas pressure are constant. The depth $z$ is fixed in the oxide, with the outer surface at $z=0$ and the interface at $z=x(t)$.

$C(z,t)$ is the concentration of dissolved oxidant, $C_0$ and $C_i$ its values at the surface and the interface, and $C^*$ its value in equilibrium with the bulk gas. $N$ is the number of oxidant molecules built into unit volume of oxide. Fluxes are molecules per unit area and time, positive towards the interface: $h\,(C^*-C_0)$ from the gas, $-D\,\partial C/\partial z$ by diffusion and $k\,C_i$ into the reaction. Here $D$ is the diffusivity, and $h$ and $k$ are velocities. In the quasi-steady treatment the profile is straight and all three fluxes equal $F$:
\begin{equation}
C^*=F\left(\frac1h+\frac xD+\frac1k\right),\qquad
F=\frac{C^*}{\dfrac1h+\dfrac xD+\dfrac1k}.
\label{flux}
\end{equation}
This gives
\begin{equation}
\frac{dx}{dt}=\frac{2DC^*/N}{2D(1/k+1/h)+2x}=\frac{B}{A+2x},
\label{rate}
\end{equation}
\begin{equation}
A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N}.
\label{ab}
\end{equation}
\begin{equation}
x^2+Ax=B(t+\tau),\qquad \tau=\frac{x_0^2+Ax_0}{B}.
\label{dg}
\end{equation}
\begin{equation}
x=-\frac A2+\sqrt{\frac{A^2}{4}+B(t+\tau)} .
\label{root}
\end{equation}
With $s=t+\tau$, the linear law for $x\ll A$ is $x\approx Bs/A$ and the parabolic law for $x\gg A$ is $x\approx\sqrt{Bs}$. They cross at $s=A^2/B$, where the full law gives $x=0.618A$. For thick films
\begin{equation}
x=-\frac A2+\sqrt{Bs}\,\sqrt{1+\frac{A^2}{4Bs}}
=\sqrt{Bs}-\frac A2+\frac{A^2}{8\sqrt{Bs}}-\dots
\label{parabolic}
\end{equation}
The local exponent is the slope of $\ln x$ against $\ln s$.

The example has $D=7\times10^{-9}$ cm$^2$/s, $k=8\times10^{-4}$ cm/s, $h=100$ cm/s, $C^*=5\times10^{16}$ cm$^{-3}$, $N=2.2\times10^{22}$ cm$^{-3}$ and $x_0=25$ nm. Hence $A=175$ nm, $B=11455$ nm$^2$/h and $\tau=0.4365$ h; the film is 67.8 nm thick after one hour and reaches 100 nm after 1.96 h.

\section{Why the quasi-steady law holds, and where it fails}

The first half found $x^2+Ax=B(t+\tau)$ for an oxide of thickness $x$, with $A=2D(1/k+1/h)$ and $B=2DC^*/N$. Here $D$ is the diffusivity of the oxidant, $k$ the first-order reaction constant, $h$ the transfer coefficient from the gas, $C^*$ the equilibrium concentration of dissolved oxidant, and $N$ the number of oxidant molecules built into unit volume of oxide. The concentrations at the outer surface $z=0$ and at the interface $z=x$ are $C_0$ and $C_i$, and the starting thickness is $x_0$. In the example $A=175$ nm, $B=11455$ nm$^2$/h and $x_0=25$ nm, and the film is 67.8 nm thick after one hour.

The derivation took the concentration profile to be steady although the film grows. A first estimate supports this. Diffusion across 100 nm takes a time of order $x^2/D=0.014$ s, while the film needs about two hours to reach that thickness. The estimate does not say how large the error is, or whether it builds up over a long run. The full problem can answer both questions.

In coordinates fixed in the oxide there is no flow of the medium, so the dissolved oxidant obeys
\begin{equation}
\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial z^2},\qquad 0<z<x(t).
\label{pde}
\end{equation}
A subscript $z$ will denote the derivative with respect to $z$, and a dot the time derivative. At the outer surface the diffusion flux equals the supply from the gas,
\begin{equation}
-D\,C_z(0,t)=h\,(C^*-C_0).
\label{outer}
\end{equation}
At the interface the arriving molecules have two uses. While the interface advances by $dx$, the reaction builds $N\,dx$ of them into new oxide, and the new layer must also hold dissolved oxidant at the concentration $C_i$. Therefore
\begin{equation}
-D\,C_z(x,t)=(N+C_i)\,\dot x,\qquad N\dot x=kC_i .
\label{inner}
\end{equation}
The quasi-steady treatment neglects $C_i$ beside $N$ in the first relation and the time derivative in \eqref{pde}. Both concern oxidant that is stored in the film, so the small parameter should be
\begin{equation}
\varepsilon=\frac{C^*}{N}.
\end{equation}

To see how it enters, consider the weighted content of the film
\begin{equation}
M(t)=\int_0^{x(t)}\left(z+\frac Dh\right)C(z,t)\,dz .
\end{equation}
The weight is chosen so that the unknown $C_0$ will drop out. Differentiating gives one term from the moving upper limit and one from the change of $C$, in which \eqref{pde} is used:
\begin{equation}
\dot M=\left(x+\frac Dh\right)C_i\,\dot x+\int_0^x\left(z+\frac Dh\right)D\,C_{zz}\,dz .
\end{equation}
Integration by parts turns the integral into
\begin{equation}
\left(x+\frac Dh\right)D\,C_z(x,t)-\frac Dh\,D\,C_z(0,t)-D\,(C_i-C_0).
\end{equation}
By \eqref{inner} the first term is $-(x+D/h)(N+C_i)\dot x$. By \eqref{outer} the second is $+D(C^*-C_0)$. In the sum the terms with $C_i\dot x$ cancel, and so do those with $C_0$:
\begin{equation}
\dot M=-\left(x+\frac Dh\right)N\dot x+DC^*-DC_i .
\end{equation}
Now $C_i=N\dot x/k$, so the last term joins the first:
\begin{equation}
\dot M=DC^*-N\dot x\left(x+\frac Dh+\frac Dk\right)=DC^*-N\dot x\left(x+\frac A2\right).
\end{equation}
Multiplying by $2/N$ and rearranging gives $(2x+A)\dot x=B-2\dot M/N$. With the abbreviations $G=x^2+Ax$ and $G_0=x_0^2+Ax_0$, integration over time yields
\begin{equation}
G=G_0+Bt-\frac2N\,[M(t)-M(0)] .
\label{identity}
\end{equation}
This is an identity of the full moving-boundary problem. The growth law of the first half is what remains when the change in stored oxidant is dropped.

The stored amount can be bounded if $0\le C\le C^*$ holds at the start, because it then holds at all later times. Diffusion creates no new extreme value inside the film, so a value outside this range would have to appear first at one of the two faces. If $C_0$ rose above $C^*$, \eqref{outer} would make $C$ increase inwards, and the surface could not be the place of the maximum. If $C_0$ fell below zero, $C$ would decrease inwards, and the surface could not be the place of the minimum. At the interface \eqref{inner} makes $C$ fall towards the interface when $C_i>0$, so no positive maximum sits there. When $C_i$ is slightly negative, it makes $C$ rise towards the interface, so no negative minimum sits there.

Putting $C\le C^*$ into $M$ gives
\begin{equation}
0\le\frac{2M}{N}\le\frac{2C^*}{N}\left(\frac{x^2}{2}+\frac{Dx}{h}\right)
=\varepsilon\left(x^2+\frac{2D}{h}x\right)\le\varepsilon G ,
\end{equation}
where the last step uses $2D/h\le A$. For an upper bound on $G$, take $M(t)\ge0$ and $2M(0)/N\le\varepsilon G_0$ in \eqref{identity}. For a lower bound, take $M(0)\ge0$ and $2M(t)/N\le\varepsilon G$, which gives $G(1+\varepsilon)\ge G_0+Bt$. Together,
\begin{equation}
\frac{G_0+Bt}{1+\varepsilon}\le x^2+Ax\le(1+\varepsilon)\,G_0+Bt .
\label{bound}
\end{equation}
The relative error of $x^2+Ax$ is thus at most about $\varepsilon$, however long the growth lasts. In the example $\varepsilon=2.3\times10^{-6}$. Since a small change of $G$ changes $x$ by $\delta G/(2x+A)$, the thickness after one hour is shifted by at most about $10^{-4}$ nm.

An effect so small is easier to examine with $\varepsilon$ made large. The full problem was solved numerically in units with $D=k=C^*=1$, for $h=2$ and $x_0=0.5$, with no oxidant in the film at first, up to $Bt=20$. The lag $(G_0+Bt-G)/G$ came out as 0.0126 for $\varepsilon=0.04$ and 0.0032 for $\varepsilon=0.01$. Divided by $\varepsilon$ these are 0.315 and 0.317, so the lag is nearly proportional to $\varepsilon$ and lies well inside the bound, which allows 1. The size of the factor can be understood from \eqref{identity}. At the end of the run $x\approx3.39$, and the quasi-steady flux is $1/(0.5+3.39+1)=0.204$. The straight profile then falls from $C_0=0.898$ to $C_i=0.204$. Its weighted content is $M\approx3.44$, and $2M/G$ with $G\approx21.7$ is 0.317.

In the limit of pure diffusion control the full problem has a closed solution, which gives the correction to $B$. Let $k$ and $h$ tend to infinity, so that $C_0=C^*$ and $C_i=0$, and let the film start from zero thickness. Try $x=2\lambda\sqrt{Dt}$ with a constant $\lambda$, and
\begin{equation}
C=C^*\left[1-\frac{\operatorname{erf}\!\big(z/2\sqrt{Dt}\big)}{\operatorname{erf}\lambda}\right].
\end{equation}
The error function of $z/2\sqrt{Dt}$ solves \eqref{pde}, and both boundary values are correct. Its derivative with respect to its argument $q$ is $2e^{-q^2}/\sqrt\pi$, so the balance $-DC_z=N\dot x$ at the interface reads
\begin{equation}
\frac{C^*}{\operatorname{erf}\lambda}\,\frac{e^{-\lambda^2}}{\sqrt\pi}\sqrt{\frac Dt}=N\lambda\sqrt{\frac Dt}
\quad\Longrightarrow\quad
\sqrt\pi\,\lambda\,e^{\lambda^2}\operatorname{erf}\lambda=\varepsilon .
\end{equation}
For small $\lambda$, $\operatorname{erf}\lambda\approx(2/\sqrt\pi)(\lambda-\lambda^3/3)$ and $e^{\lambda^2}\approx1+\lambda^2$. The left-hand side becomes $2\lambda^2(1+2\lambda^2/3)$. With $y=2\lambda^2$ the condition is $y(1+y/3)=\varepsilon$, so $y\approx\varepsilon(1-\varepsilon/3)$ and
\begin{equation}
x^2=4\lambda^2Dt=2yDt\approx B\left(1-\frac\varepsilon3\right)t .
\end{equation}
Storage lowers the parabolic constant by the fraction $\varepsilon/3$, to leading order. Solving the condition for $\lambda$ numerically at $\varepsilon=0.01$ gives a fractional loss of $0.332\,\varepsilon$.

For the thickness, the quasi-steady step is therefore safe whenever $\varepsilon$ is small. The growth rate itself can still differ from the quasi-steady one at the very start, before the concentration profile has settled. The first-order reaction is a different kind of assumption, because it shapes the law itself. By the rate equation $dx/dt=B/(A+2x)$, the reciprocal rate
\begin{equation}
\frac{dt}{dx}=\frac{A+2x}{B}
\end{equation}
is a straight line in $x$. Suppose instead that the reaction flux is $kC^*c^n$, with $c=C_i/C^*$, and that gas transport is fast. Equating this to the diffusion flux $DC^*(1-c)/x$ gives
\begin{equation}
1-c=X\,c^n,\qquad X=\frac{kx}{D},
\end{equation}
and the reciprocal rate is proportional to $1/c^n$. For $n=1$, $1/c=1+X$, which takes the values 1, 2 and 3 at $X=0$, 1 and 2. For $n=2$ the same points give $c=1$, 0.618 and 0.5, hence $1/c^2=1$, 2.618 and 4. The second difference is $1-5.236+4=-0.236$ and not zero: the line is bent.

Both limits survive this change. For $X\ll1$, $c$ is near 1 and the rate is constant. For $X\gg1$, $c$ is small, the flux tends to $DC^*/x$, and the growth is parabolic with the same $B$. What changes is the law in between and the approach to the parabola. Since $1/c^2=X/(1-c)\approx X(1+c)$ and $c\approx X^{-1/2}$ for thick films, the reciprocal rate exceeds its diffusion part $X$ by about $\sqrt X$, where a first-order reaction adds the constant 1. Finding a linear and a parabolic range in data therefore does not establish a first-order reaction. A straight plot of reciprocal rate against thickness is a stronger test.

Thickness data can be used without differentiation. Writing the law as $(x-x_0)(x+x_0)+A(x-x_0)=Bt$ and dividing by $x-x_0$ gives
\begin{equation}
x+x_0=B\,\frac{t}{x-x_0}-A ,
\end{equation}
a straight line of slope $B$ and intercept $-A$. If the law holds from $x_0$ onwards, such data yield $A$ and $B$ and no more. With $N$ known and fast gas transport, these are two relations between the three unknowns $D$, $k$ and $C^*$, so one further value is needed to find $D$: either $C^*$, which gives $D$ from $B$, or $k$, which gives it from $A$. A nearly straight plot of this kind does not show that the law holds. With the example's parameters and a second-order reaction, thicknesses between 0.5 and 40 h still fall close to a line ($R^2=0.999$), but its slope is about a quarter below the true $B$. The thin-film surplus described below raises the fitted $B/A$ by 4 per cent for a 25 nm start and by about a third for a 2 nm start. A fit of the thickness formula with $\tau$ left free removes almost all of this second bias.

The parameters stand for silicon in dry oxygen near 1000 $^\circ$C, where $A$ is roughly one to two hundred nanometres and $B$ roughly $10^4$ nm$^2$/h. Each O$_2$ molecule makes one SiO$_2$ unit, so with $5.0\times10^{22}$ silicon atoms per cm$^3$ the growth from 25 to 100 nm consumes $75\times2.2/5.0=33$ nm of silicon. The value of $h$ is a stand-in, but one a hundred times smaller would raise $A$ by less than 0.1 per cent. Steam grows oxide faster than dry oxygen does, so a thick film need not take a hundred hours. The law fails for thin films: below a few tens of nanometres, dry oxide grows faster than the law allows. A rough description adds a surplus rate $4(B/A)e^{-x/L}$ with $L=7$ nm. Over one hour this adds 0.8 nm to the film that starts at 25 nm, but 7.4 nm to one that starts at 2 nm, for which the law alone gives 52 nm. That is why the example starts from 25 nm. Even there the surplus is at first 14 per cent of the rate given by the law, so for a real dry oxide the initial rate is less reliable than the thickness after an hour. For a gate oxide of a few nanometres the unmodified law should not be used.

Other influences can be sized on the same 67.8 nm, each with the remaining settings held fixed. Removing the gas-side resistance changes the thickness by $2\times10^{-4}$ nm for the stand-in value of $h$; the shift is inversely proportional to $h$ and is still only 0.02 nm for $h=1$ cm/s. The reaction constant depends on the crystal face; a factor of 1.7 is a rough figure for the contrast between the faster (111) and the slower (100) face. The example's $B/A$ lies between the values usually quoted for these two faces, so the factor serves here only to size the effect. Raising $k$ by it adds 12 nm, and lowering $k$ by it removes about as much. Because $k$ enters through $A$ alone, this gain does not grow without limit: by the late-time form $x\approx\sqrt{B(t+\tau)}-A/2$ it tends to half the change of $A$, which is 36 nm when $k$ is raised and 61 nm when it is lowered, and becomes unimportant relative to a thick film. A furnace 5 K hotter adds 2.3 nm, or 3.4 per cent, if $D$ and $k$ have activation energies of 1.2 and 2.0 eV (rough values) and $C^*$ stays constant. Traces of water in the gas also speed the growth and are not included. The first-order reaction is itself an approximation for dry oxygen, where $B/A$ is reported to rise less than in proportion to the pressure, with an exponent of roughly 0.7 to 0.8. A reaction order of 0.75 at the same $k$ would add about 3 nm after one hour, so the constants should not be scaled to other pressures by the first-order formulas. For this example, then, the crystal face and the furnace temperature matter far more than the quasi-steady approximation. The full set of values is in the numerical output.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough, dry-oxygen silicon regime)
temperature = 1273.15 K
D = 7.00e-09 cm2/s
k = 8.00e-04 cm/s
h = 100.0 cm/s
C* = 5.00e+16 cm^-3
N = 2.20e+22 cm^-3
silicon atom density = 5.00e+22 cm^-3
starting thickness = 25.0 nm
GROWTH LAW
A = 175.00 nm
B = 11454.5 nm2/h = 3.1818e-18 m2/s
B/A = 65.45 nm/h
initial rate B/(A+2x0) = 50.91 nm/h
tau = 0.4365 h
A^2/B = 2.674 h
t (h) | x | linear | parabolic | parabolic - A/2 (nm)
  0.1 | 29.98 | 35.12 | 78.39 | -9.11
  1.0 | 67.78 | 94.03 | 128.28 | 40.77
 10.0 | 269.15 | 683.11 | 345.75 | 258.25
100.0 | 988.65 | 6573.97 | 1072.59 | 985.09
time to reach 100 nm = 1.964 h
there: C_i/C* = 0.4667, 1 - C_0/C* = 3.73e-06
there: local exponent = 0.7333
there: silicon consumed = 33.0 nm
there: diffusion time x^2/D = 0.0143 s
NEGLECTED EFFECTS, change of x after 1 h
eps = C*/N = 2.273e-06
oxidant storage, about at most = 1.20e-04 nm
dropping gas-side resistance = 1.93e-04 nm
surplus rate: 4 B/A, decay 7 nm
thin-oxide surplus, 25 nm start = 0.77 nm
thin-oxide surplus, 2 nm start = 7.38 nm
orientation, k times 1.7 = 12.29 nm
energies of D and k = 1.2, 2.0 eV
furnace 5 K hotter = 2.31 nm
TESTS (scaled units)
x/A where asymptotes cross = 0.61803
late parabolic offset / A = 0.4993
eps 0.04: lag of x^2+Ax = 0.01262, lag/eps = 0.3154
eps 0.01: lag of x^2+Ax = 0.00317, lag/eps = 0.3169
diffusion limit: loss of B / eps = 0.3318
bend of 1/rate: order 1 0.0e+00, order 2 -0.2361
\end{verbatim}
